# Millielectronvolt SiC Polytype Energies and Stacking Selection at Growth Temperature: test program

```python
"""Why meV polytype energies do not guarantee one SiC polytype in growth.

Result under test: N pairs choosing together have weight exp(-N*delta/kT).
Wide equilibrium layers order locally, but small growth nuclei can choose
weakly, and an equilibrated top layer need not copy the bulk ground state.
Symbols: J = couplings between bilayer turns s=+1/-1 (eV per pair);
delta = energy difference per pair; kT = thermal energy;
dmu = driving force per pair; c = edge coefficient in
G(n) = c*sqrt(n) - n*dmu for an island of n pairs.
All couplings, edge energy and supersaturation are round model values.
In the rate ratios dmu refers to the locally favoured stacking and is taken
equal at turns and continuations, a simplification. The copying chances assume
one nucleus per layer, which at this supersaturation limits them to facets
of about 10 nm or less.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

J = np.array([0.004, -0.003, -0.0005])
temperature = 2500.0
supersaturation = 0.2
edge = 0.6
spacing = 3.1
kT = const.k * temperature / const.e
hartree = const.physical_constants["Hartree energy in eV"][0]


def turns_from_letters(letters):
    x = ["ABC".index(letter) for letter in letters]
    return np.array([1 if (x[(i + 1) % len(x)] - x[i]) % 3 == 1 else -1
                     for i in range(len(x))])


def energy(turns):
    return -sum(J[n - 1] * np.mean(turns * np.roll(turns, -n))
                for n in (1, 2, 3))


# Polytype energies: letter sequences against the closed formulas.
letters = {"3C": "ABC", "2H": "AB", "4H": "ABCB", "6H": "ABCACB"}
E = {name: energy(turns_from_letters(seq)) for name, seq in letters.items()}
formula = {"3C": -J.sum(), "2H": J[0] - J[1] + J[2], "4H": J[1],
           "6H": -J[0] / 3 + J[1] / 3 + J[2]}
for name in E:
    assert abs(E[name] - formula[name]) < 1e-14
lowest = min(energy(np.array(s)) for period in range(1, 9)
             for s in itertools.product((-1, 1), repeat=period))
assert abs(lowest - E["4H"]) < 1e-14
gap_3C = E["3C"] - E["4H"]
gap_6H = E["6H"] - E["4H"]

# Equilibrium of rigid layers, each containing N pairs.
states = list(itertools.product((-1, 1), repeat=3))


def like_second_neighbours(N, length):
    T = np.zeros((8, 8))
    for i, (a, b, d) in enumerate(states):
        for new in (-1, 1):
            e_new = -new * (J[0] * d + J[1] * b + J[2] * a)
            T[i, states.index((b, d, new))] = np.exp(
                -N * (e_new - E["4H"]) / kT)
    product = np.eye(8)
    for _ in range(length):
        product = product @ T
        product /= product.max()
    weights = np.diag(product)
    signs = np.array([s[0] * s[2] for s in states])
    return (1 + weights @ signs / weights.sum()) / 2


rings = np.array(list(itertools.product((-1, 1), repeat=12)))
ring_energy = -sum(J[n - 1] * np.sum(rings * np.roll(rings, -n, axis=1), axis=1)
                   for n in (1, 2, 3))
second = np.mean(rings * np.roll(rings, -2, axis=1), axis=1)
for N in (20, 100, 500):
    w = np.exp(-N * (ring_energy - ring_energy.min()) / kT)
    direct = (1 + w @ second / w.sum()) / 2
    assert abs(direct - like_second_neighbours(N, 12)) < 1e-10
layer_sizes = (1, 100, 3000)
order = [like_second_neighbours(N, 1200) for N in layer_sizes]
assert order[0] > 0.45 and order[-1] < 0.01

# Vibrational softening: classical formula against quantum oscillators.
modes = np.array([0.03, 0.05, 0.07, 0.10, 0.10, 0.12])


def vibrational_free_energy(w):
    return np.sum(w / 2 + kT * np.log(-np.expm1(-w / kT)))


soft_classical = -np.expm1(-gap_3C / (6 * kT))
soft_quantum = brentq(lambda x: vibrational_free_energy(modes * (1 - x))
                      - vibrational_free_energy(modes) + gap_3C, 0, 0.1)
assert abs(soft_quantum / soft_classical - 1) < 0.03  # finite hbar*w/kT


# Growth with only the top layer free to choose its lower energy.
def grow(seed, couplings, layers=24):
    s = list(seed)
    for _ in range(layers):
        field = couplings @ np.array([s[-1], s[-2], s[-3]])
        s.append(1 if field > 0 else -1)
    return np.array(s)


assert J[0] > abs(J[1]) + abs(J[2])
for seed in states:
    assert abs(grow(seed, J)[3:].sum()) == 24
seed_4H = turns_from_letters(letters["4H"])
assert abs(grow(seed_4H, J)[4:].sum()) == 24
J_control = np.array([0.002, J[1], J[2]])
assert np.array_equal(grow(seed_4H, J_control), np.tile(seed_4H, 7))

# Energy preference in each local setting of a growing 4H crystal.
turn_gaps, continue_gaps = [], []
for i in range(4):
    below = np.array([seed_4H[(i - n) % 4] for n in (1, 2, 3)])
    advantage = 2 * seed_4H[i] * (J @ below)  # positive favours 4H
    if seed_4H[i] == below[0]:
        continue_gaps.append(advantage)
    else:
        turn_gaps.append(advantage)
assert np.allclose(turn_gaps, -2 * (J[0] + J[1] - J[2]))
assert np.allclose(continue_gaps, 2 * (J[0] - J[1] - J[2]))
delta_turn = -turn_gaps[0]
delta_continue = continue_gaps[0]
assert delta_turn > 0 and delta_continue > 0

# Driving force for an ideal vapour of Si-C pairs, by integrating kT dp/p.
dmu = kT * np.log1p(supersaturation)
assert abs(quad(lambda p: kT / p, 1, 1 + supersaturation)[0] - dmu) < 1e-12
threshold = np.expm1(gap_3C / kT)


def numerical_barrier(drive, coefficient=edge):
    fit = minimize_scalar(lambda r: -(coefficient * r - drive * r * r),
                          bounds=(0, 60), method="bounded",
                          options={"xatol": 1e-10})
    return fit.x ** 2, -fit.fun


n_star = edge ** 2 / (4 * dmu ** 2)
barrier = edge ** 2 / (4 * dmu)
n_num, barrier_num = numerical_barrier(dmu)
assert abs(n_num / n_star - 1) < 1e-5
assert abs(barrier_num / barrier - 1) < 1e-9


def steady_flux(drive, last=1500):
    """Solve cluster gain/loss balance, with an absorbing largest size."""
    n = np.arange(1, last + 1)
    G = edge * np.sqrt(n) - drive * n
    gain = np.sqrt(n)
    loss = np.zeros(last)
    loss[1:] = gain[:-1] * np.exp(np.diff(G) / kT)
    bands = np.zeros((3, last - 2))
    bands[0, 1:] = loss[2:-1]
    bands[1] = -(gain[1:-1] + loss[1:-1])
    bands[2, :-1] = gain[1:-2]
    rhs = np.zeros(last - 2)
    rhs[0] = -gain[0] * np.exp(-G[0] / kT)
    population = solve_banded((1, 1), bands, rhs)
    return gain[-2] * population[-1]


def extra_barrier(delta):
    return n_star * delta / (1 - delta / dmu)


def rate_ratio(delta):
    return np.sqrt(1 - delta / dmu) * np.exp(-extra_barrier(delta) / kT)


flux_ratios = []
for delta in (delta_turn, delta_continue):
    raised = numerical_barrier(dmu - delta)[1] - barrier_num
    assert abs(raised / extra_barrier(delta) - 1) < 1e-7
    ratio = steady_flux(dmu - delta) / steady_flux(dmu)
    assert abs(ratio / rate_ratio(delta) - 1) < 0.005
    flux_ratios.append(ratio)

edge_factor = np.sqrt(1 - delta_turn / dmu)
balanced = numerical_barrier(dmu - delta_turn, edge * edge_factor)[1]
assert abs(balanced / barrier_num - 1) < 1e-8

R_turn, R_continue = rate_ratio(delta_turn), rate_ratio(delta_continue)
p_turn = R_turn / (1 + R_turn)
p_continue = 1 / (1 + R_continue)
p_period = (p_turn * p_continue) ** 2
assert p_turn < 0.5 < p_continue

pair_area = np.sqrt(3) / 2 * spacing ** 2


def radius(N):
    return np.sqrt(N * pair_area / np.pi)


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Thermal energy kT", kT, "eV")
show("Thermal energy kT", kT / hartree, "hartree")
for i, value in enumerate(J, 1):
    show(f"Model coupling J{i}", value, "eV per pair")
for name in E:
    show(f"{name} energy above 4H", E[name] - E["4H"], "eV per pair")
show("3C-4H difference", gap_3C / hartree, "hartree per pair")
show("kT divided by 3C-4H difference = crossover pairs", kT / gap_3C)
show("kT divided by 6H-4H difference = crossover pairs", kT / gap_6H)
show("Single-pair weight 3C/4H", np.exp(-gap_3C / kT))
show("Exponent N*delta/kT for one million pairs, 3C-4H", 1e6 * gap_3C / kT)
show("In-plane spacing, rough input", spacing, "angstrom")
show("Area per pair in a layer", pair_area, "angstrom^2")
show("Disc radius at 3C-4H crossover", radius(kT / gap_3C), "angstrom")
print("Share of like second-neighbour turns: 4H gives 0, random gives 0.5")
for N, value in zip(layer_sizes, order):
    show(f"  equilibrium share, {N} pairs per layer", value)
print("Model vibrational quanta (eV):", ", ".join(f"{w:.2f}" for w in modes))
show("Softening cancelling 3C-4H, classical", 100 * soft_classical, "percent")
show("Softening cancelling 3C-4H, quantum", 100 * soft_quantum, "percent")
show("Top-layer preference against a needed 4H turn", delta_turn, "eV per pair")
show("Top-layer preference for a 4H continuation", delta_continue, "eV per pair")
show("Control J1 that copies 4H", J_control[0], "eV per pair")
show("Supersaturation", supersaturation)
show("Driving force", dmu, "eV per pair")
show("Supersaturation at which 3C can grow", 100 * threshold, "percent")
show("Edge coefficient c", edge, "eV")
show("Critical nucleus", n_star, "pairs")
show("Critical nucleus radius", radius(n_star), "angstrom")
show("Nucleation barrier", barrier, "eV")
show("Nucleation barrier / kT", barrier / kT)
show("Extra barrier at a 4H turn", extra_barrier(delta_turn), "eV")
show("Extra barrier against a false turn", extra_barrier(delta_continue), "eV")
show("Rate ratio 4H/wrong at a turn, formula", R_turn)
show("Rate ratio 4H/wrong at a turn, master equation", flux_ratios[0])
show("Rate ratio wrong/4H at a continuation, formula", R_continue)
show("Rate ratio wrong/4H at a continuation, master eq.", flux_ratios[1])
show("Edge-energy reduction cancelling the turn barrier",
     100 * (1 - edge_factor), "percent")
show("Chance of a correct 4H turn", p_turn)
show("Chance of a correct 4H continuation", p_continue)
show("Chance of copying one four-layer 4H period", p_period)
print("finished without a failed check")
```

It prints:

```
Temperature: 2500 K
Thermal energy kT: 0.21543 eV
Thermal energy kT: 0.007917 hartree
Model coupling J1: 0.004 eV per pair
Model coupling J2: -0.003 eV per pair
Model coupling J3: -0.0005 eV per pair
3C energy above 4H: 0.0025 eV per pair
2H energy above 4H: 0.0095 eV per pair
4H energy above 4H: 0 eV per pair
6H energy above 4H: 0.00016667 eV per pair
3C-4H difference: 9.1873e-05 hartree per pair
kT divided by 3C-4H difference = crossover pairs: 86.173
kT divided by 6H-4H difference = crossover pairs: 1292.6
Single-pair weight 3C/4H: 0.98846
Exponent N*delta/kT for one million pairs, 3C-4H: 11605
In-plane spacing, rough input: 3.1 angstrom
Area per pair in a layer: 8.3225 angstrom^2
Disc radius at 3C-4H crossover: 15.109 angstrom
Share of like second-neighbour turns: 4H gives 0, random gives 0.5
  equilibrium share, 1 pairs per layer: 0.49316
  equilibrium share, 100 pairs per layer: 0.22318
  equilibrium share, 3000 pairs per layer: 1.4103e-05
Model vibrational quanta (eV): 0.03, 0.05, 0.07, 0.10, 0.10, 0.12
Softening cancelling 3C-4H, classical: 0.19322 percent
Softening cancelling 3C-4H, quantum: 0.1908 percent
Top-layer preference against a needed 4H turn: 0.003 eV per pair
Top-layer preference for a 4H continuation: 0.015 eV per pair
Control J1 that copies 4H: 0.002 eV per pair
Supersaturation: 0.2
Driving force: 0.039278 eV per pair
Supersaturation at which 3C can grow: 1.1672 percent
Edge coefficient c: 0.6 eV
Critical nucleus: 58.337 pairs
Critical nucleus radius: 12.431 angstrom
Nucleation barrier: 2.2914 eV
Nucleation barrier / kT: 10.636
Extra barrier at a 4H turn: 0.18948 eV
Extra barrier against a false turn: 1.4157 eV
Rate ratio 4H/wrong at a turn, formula: 0.39881
Rate ratio 4H/wrong at a turn, master equation: 0.39881
Rate ratio wrong/4H at a continuation, formula: 0.0011006
Rate ratio wrong/4H at a continuation, master eq.: 0.0011006
Edge-energy reduction cancelling the turn barrier: 3.8948 percent
Chance of a correct 4H turn: 0.28511
Chance of a correct 4H continuation: 0.9989
Chance of copying one four-layer 4H period: 0.081108
finished without a failed check
```
